Circular scattering matrices from a Lorentzian ensemble of cavity Hamiltonians

An electron enters a small, irregular conducting cavity through a narrow lead, scatters many times from the walls, and leaves. Two statistical descriptions are available. One randomizes the Hamiltonian H of the closed cavity and then attaches the leads. The other randomizes the scattering matrix S directly, giving equal weight to all unitary matrices allowed by symmetry. When do they agree for a finite number of levels? For one particular distribution of H they agree at one energy, even if the cavity has only as many levels as the leads have channels.

**Setting and conventions**

The cavity has M levels and the leads carry N channels. The index β names the symmetry class: H is real symmetric for β = 1 (time reversal, no spin-orbit coupling), complex Hermitian for β = 2 (time reversal broken), and quaternion self-dual for β = 4 (time reversal with strong spin-orbit coupling). For β = 4, M and N count Kramers pairs, and traces and determinants count each pair once. The M×N coupling matrix W is real, complex or quaternion real, respectively. The scattering matrix is

S(E) = 1 − 2πi W†(E − H + iπWW†)⁻¹W.

The Lorentzian ensemble, with centre ε and width λ > 0, has the density

P(H) ∝ det[λ² + (H−ε)²]^(−(βM+2−β)/2)

with respect to the flat measure on the independent real components of H.

Let V be unitary (for β = 4 a general complex unitary matrix of twice the size, not restricted to real quaternions), and define its action on a unitary matrix U of the class by

V∘U = VU (β = 2), VUVᵀ (β = 1), VUVᴿ (β = 4),

where R denotes the quaternion dual. The circular ensemble is the probability law unchanged by every V; Lemma 1 shows that there is one such law.

**Theorem.** Let M ≥ N, E = ε and πW†W = λ·1. If H has the density P(H), then S(ε) has the circular law of index β for every such M, including M = N.

The simplest case shows the mechanism. For M = N = 1 the exponent is −1 for every β, so the single level h has a Cauchy distribution, and S = (ε−h−iλ)/(ε−h+iλ). This map turns the Cauchy distribution into a uniform phase.

**Lemma 1 (uniqueness).** The class of unitary matrices carries exactly one probability law invariant under V∘U.

*Proof.* Any element can be reached from the identity. For β = 2 take V = U. For β = 1, the real and imaginary parts of a symmetric unitary U are commuting real symmetric matrices, so a real orthogonal O gives U = O exp(iφ)Oᵀ with φ diagonal, and V = O exp(iφ/2) gives U = VVᵀ. For β = 4 the same argument uses a symplectic O and the dual.

Let μ be an invariant law and f a continuous function. Averaging over V with the invariant measure of the unitary group changes nothing:

∫f(U)dμ(U) = ∫dμ(U) ∫dV f(V∘U).

Write U = K∘1. The inner integral is ∫dV f(VK∘1) = ∫dV f(V∘1), because the group measure is right invariant. It does not depend on U, so every invariant μ gives the same average.

An invariant law exists. The length tr dU†dU is unchanged by V∘U, since unitary factors cancel in the trace. Its volume element is therefore invariant, and it is normalizable because the space is compact. ∎

**Lemma 2 (as many channels as levels).** Define

D = ε − H + iλ,  U = D†D⁻¹.

If H is Lorentzian, U is circular.

*Proof.* Since D† = D − 2iλ, we have U = 1 − 2iλD⁻¹. This can be inverted to give H whenever 1 is not an eigenvalue of U, and the excluded matrices have zero volume. From dD = −dH,

d(D⁻¹) = −D⁻¹ dD D⁻¹ = D⁻¹ dH D⁻¹,  dU = −2iλ D⁻¹ dH D⁻¹.

Work in the eigenbasis of H, with eigenvalues hᵢ and dᵢ² = λ² + (ε−hᵢ)². Changing to this basis preserves tr dH², hence the flat volume. Then

tr dU†dU = 4λ² Σᵢⱼ |dHᵢⱼ|²/(dᵢ²dⱼ²).

Each diagonal entry has one real component, stretched by 2λ/dᵢ². Each pair i < j has β real components, each stretched by 2λ/(dᵢdⱼ). Up to a constant, the volume element of U is dH times

∏ᵢ dᵢ⁻² ∏_{i<j}(dᵢdⱼ)^(−β) = ∏ᵢ dᵢ^(−2−β(M−1)),

because every index occurs in M−1 pairs. In terms of dᵢ² the exponent is −(βM+2−β)/2, which gives P(H). The Lorentzian law is therefore the invariant volume of U expressed in the variable H. ∎

For M = 3 and one random H in each class, this volume factor was compared with finite differences of the map. Relative to H = ε, with λ = 1, both give 8.084408×10⁻² for β = 1, 9.215288×10⁻⁴ for β = 2 and 1.575322×10⁻⁶ for β = 4.

**Lemma 3 (decoupling the remaining sites).** Let the channels couple to the first N sites, and divide U into blocks with 1 for those sites and 2 for the other M−N. Then, with probability one,

S(ε) = U₁₁ − U₁₂(1+U₂₂)⁻¹U₂₁.

*Proof.* Let P project on the coupled sites and Q = 1−P. At matched coupling S = 1 − 2iλX₁₁, where X = (ε−H+iλP)⁻¹ = (D−iλQ)⁻¹. Put A = D⁻¹. Multiplying (D−iλQ)X = 1 from the left by A gives X = A + iλAQX. Its 21 and 11 blocks are

X₂₁ = (1−iλA₂₂)⁻¹A₂₁,

X₁₁ = A₁₁ + iλA₁₂(1−iλA₂₂)⁻¹A₂₁.

From A = (1−U)/(2iλ) follow A₁₂ = −U₁₂/(2iλ), A₂₁ = −U₂₁/(2iλ) and 1−iλA₂₂ = (1+U₂₂)/2. Hence

S = 1 − (1−U₁₁) − 2iλ·iλ·2U₁₂(1+U₂₂)⁻¹U₂₁/(2iλ)².

The prefactor of the last term is 4λ²/(−4λ²) = −1, which is the claim.

The inverse fails only if U₂₂x = −x for some x ≠ 0. Unitarity gives |U₁₂x|² + |U₂₂x|² = |x|², so U₁₂x = 0 and (0,x) is an eigenvector of U with eigenvalue −1. Then (ε−h−iλ)/(ε−h+iλ) = −1, so h = ε for some level, an event of probability zero. ∎

The formula has a direct physical meaning. Every site first receives its own ideal channel. The M−N extra channels are then closed by perfect reflectors with amplitude −1. Each reflector returns all the flux it receives, so no flux is lost through the extra channels and S is unitary.

**Proof of the theorem.** The columns of √(π/λ)W are orthonormal. Complete them to a square matrix O that is orthogonal, unitary or symplectic according to the class. Then

S = 1 − 2iλ[(E − O†HO + iλP)⁻¹]₁₁.

The density P(H) depends only on the eigenvalues, so O†HO has the same law as H, and Lemma 3 applies. By Lemma 2, U is circular. If M = N there is no block 2 and S = U.

If M > N, let v be any N×N unitary matrix and V = diag(v,1). For β = 2, replacing U by VU multiplies U₁₁ and U₁₂ by v on the left and leaves U₂₁ and U₂₂ unchanged, so S becomes vS. For β = 1, U₁₁ becomes vU₁₁vᵀ, U₁₂ becomes vU₁₂, U₂₁ becomes U₂₁vᵀ, and S becomes vSvᵀ. For β = 4 replace the transpose by the dual. The law of U has not changed, so the law of S is invariant under every v. Lemma 1 for N×N matrices identifies it as circular. ∎

**Where the result stops**

*Too few levels.* The matrix S−1 contains the M×M resolvent as a factor, so its rank is at most M. If M < N, at least N−M eigenvalues of S equal 1 for every H, and S cannot be circular.

*Wrong energy or coupling.* For M ≥ N and any W, with δ = E−ε,

⟨S(E)⟩ = 1 − 2πi W†W(δ + iλ + iπW†W)⁻¹.

To prove this, invert the Cayley map: H = ε − iλ(1+U)(1−U)⁻¹. Replace U by zU with |z| < 1. The Hermitian part of (1+zU)(1−zU)⁻¹ is

(1−z*U†)⁻¹(1−|z|²)(1−zU)⁻¹ > 0,

so H acquires a negative imaginary part −iΓ, which describes absorption. The resolvent G = (E−H+iπWW†)⁻¹ then exists and is analytic in z. From G†−G = 2iG†(Γ+πWW†)G one finds

S†S = 1 − 4πW†G†ΓGW ≤ 1,

so S stays bounded. The law of U is unchanged by U→exp(iθ)U. The average over a circle |z| = r is therefore the value at z = 0, where H = ε−iλ, and boundedness permits r→1. Finally (δ+iλ+iπWW†)⁻¹W = W(δ+iλ+iπW†W)⁻¹ gives the stated form.

If πW†W = κλ·1, this reduces to

⟨S⟩ = [δ+iλ(1−κ)]/[δ+iλ(1+κ)].

A circular S has zero mean, because its law is unchanged by a common phase. For general W the formula applies to each eigenvalue κλ of πW†W, and it vanishes only for δ = 0 and κ = 1. The two conditions in the theorem are thus necessary as well as sufficient. For δ/λ = 0.5, κ = 0.6 and M = 4, N = 2, β = 2, sampling gives 0.313−0.216i for ⟨S₁₁⟩; the formula gives 0.317−0.214i.

*More than one energy.* The theorem does not make the energy dependence of S independent of M. The eigenphases of U have mean density M/2π. With a = ε−h, the phase of (a−iλ)/(a+iλ) changes at the rate 2λ/(a²+λ²), so the mean level density is (M/π)λ/(λ²+a²). At the centre the mean spacing is

Δ = πλ/M.

Consider the delay matrix 𝒬 = −iħS†dS/dE at the matched centre. Since det S = det(E−H−iπWW†)/det(E−H+iπWW†), differentiating the logarithm gives

tr 𝒬 = −iħ(tr G† − tr G) = −2ħ Im tr G.

In terms of U the resolvent is G = (1−U)[iλ(1+P+QU)]⁻¹. Replace U by zU with |z| ≤ 1. A null vector x of 1+P+zQU must obey Px = 0 and zQUx = −x. This requires |z| = 1 and an eigenvector of U that vanishes on all coupled sites, which has probability zero. For almost every U the circle average is therefore tr G at z = 0. Because −Im tr G is nonnegative, the averages over U and over the phase may be exchanged. At z = 0 the N coupled sites contribute 1/(2iλ) each and the other sites 1/(iλ) each:

⟨tr 𝒬⟩ = 2ħ[N/2 + (M−N)]/λ = ħ(2M−N)/λ.

The Heisenberg time 2πħ/Δ is 2ħM/λ, so the ratio is 1−N/(2M). It tends to one for M ≫ N but equals one half at M = N. For β = 2 and N = 2, sampling gives 1.990 ± 0.005 for M = 2 and 5.998 ± 0.031 for M = 4, in units ħ/λ. The formula gives 2 and 6, the Heisenberg times are 4 and 8. Two models with identical single-energy statistics thus have different mean delays relative to their own level spacing.

**Corollary (two single-mode leads).** For N = 2, with one channel in each lead, the transmission T = |S₁₂|² has the density

p(T) = (β/2)T^(β/2−1),  0 < T < 1.

*Proof.* Let S have eigenphases φ₁, φ₂ and difference φ. In its eigenbasis, a rotation of the eigenvectors by a₁₂ changes S₁₂ by a₁₂ times a difference of eigenvalues. There are β such components, so the volume element contains |exp(iφ₁)−exp(iφ₂)|^β ∝ |sin(φ/2)|^β, and the eigenvectors are independent of the eigenphases and form a uniformly distributed orthonormal pair. Let q be the weight of the first eigenvector in lead 1. Orthogonality of the two eigenvectors gives

T = q(1−q)|exp(iφ₁)−exp(iφ₂)|² = yx,  y = 4q(1−q),  x = sin²(φ/2).

Put b = β/2. A uniform unit vector with β real components per site gives q the density ∝ [q(1−q)]^(b−1). Since |dq/dy| = 1/(4√(1−y)), y has density ∝ y^(b−1)(1−y)^(−1/2). Since dφ = dx/√(x(1−x)), x has density ∝ x^(b−1/2)(1−x)^(−1/2). The beta integrals give

⟨yˢ⟩ = Γ(b+s)Γ(b+½)/[Γ(b)Γ(b+½+s)],

⟨xˢ⟩ = Γ(b+½+s)Γ(b+1)/[Γ(b+½)Γ(b+1+s)].

Their product is ⟨Tˢ⟩ = b/(b+s), which is also ∫₀¹ b T^(b−1+s)dT. Moments determine a law on [0,1]. ∎

Hence ⟨T⟩ = β/(β+2) and ⟨T²⟩ = β/(β+4).

The theorem was tested by drawing 20000 Hamiltonians from P(H) in each of six cases: M = 2 and 4 for β = 1 and 2, and M = 2 and 3 for β = 4. The distributions of T, of x and of the phase of det S (for β = 4, the phase of its square, which is the determinant of the full matrix) were compared with the circular laws through the largest difference of cumulative distributions, multiplied by √20000. All eighteen values lie below the chosen limit 2.3. The largest, 1.51, occurs for β = 2, M = 2, where the sampled mean T = 0.5047 lies about 2.3 standard errors above 1/2. A Gaussian ensemble with β = 2, M = N = 2, ⟨|H₁₂|²⟩ = λ²/2 and the same coupling gives 3.23, 3.58 and 20.58. The Lorentzian density therefore matters when M is this small.

**Example: an open quantum dot**

Take a GaAs dot with rough typical parameters: effective mass 0.067 electron masses, area 3.0×10⁵ nm², temperature 0.050 K, and one spin-degenerate mode in each of two leads. The effective mass fixes the orbital level spacing, Δ = 2πħ²/(mass × area) = 23.8 μeV. A two-level model needs λ = 2Δ/π = 15.2 μeV, and a thirty-level model λ = 30Δ/π = 227.5 μeV. By the theorem both have the same conductance distribution at the centre energy.

The conductance is G = (2e²/h)T with 2e²/h = 77.48 μS. With time-reversal symmetry the mean is 77.48/3 = 25.83 μS and the rms fluctuation is 77.48·√(1/5−1/9) = 23.10 μS. With that symmetry broken they are 77.48/2 = 38.74 μS and 77.48·√(1/3−1/4) = 22.37 μS. Breaking time reversal thus raises the mean by 12.91 μS. The sampled rms values for M = 2 and M = 30 are 23.08 and 23.18 μS for β = 1, and 22.42 and 22.07 μS for β = 2.

A real dot departs from this non-interacting, zero-temperature reference in several ways. The thermal energy, 4.31 μeV, is comparable with the level width NΔ/2π = 7.58 μeV. Thermal averaging in the thirty-level model lowers the rms conductance to about 18 μS in both classes, about a fifth below the zero-temperature values. If both contacts transmit a fraction g = 0.95 instead of 1, summing the repeated reflections at the contacts gives the β = 2 mean 77.48·[g²/2 + g(1−g)/3] = 36.19 μS, 6.6% below the ideal mean. Sampling the two-level model gives 36.5 ± 0.2 μS. The charging energy of an isolated disc of this area is 567 μeV, or 23.8Δ. Open contacts and nearby gates reduce its influence, but it is the largest neglected energy here, and its effect on G has not been calculated. The numbers are therefore not a prediction of measured conductance.

The remaining effects are weaker than thermal averaging, though not all are negligible. The time to cross the dot is 0.027 of the dwell time, which supports a random-matrix description if the classical motion is chaotic. For a rough dephasing time of 1 ns, the dwell time of 87 ps is 0.087 of it, enough, in a model with uniform absorption and current-conserving reinjection, to lower the zero-temperature rms conductance by 6 to 7% and to raise the β = 1 mean by about 0.5 μS, which reduces the 12.91 μS difference by about the same amount. A field of 30 mT is well above the estimated crossover near 2.2 mT, while the Zeeman energy is 0.76 μeV and the cyclotron radius, about 3 μm, exceeds the dot size of about 0.55 μm. The dot size is also 0.137 of a rough spin-orbit length, taken as the distance over which the spin turns by about one radian. This ratio alone does not settle the matter: the electron crosses the dot about 37 times, and rotations about uncorrelated axes would add up to about 0.8 rad. For a coupling linear in momentum, however, the net rotation around a closed path is set to leading order by the enclosed area divided by the square of the spin-orbit length, here of order 0.137² ≈ 0.02 rad. With such a coupling β = 1 and 2 are the relevant classes; terms cubic in momentum are not covered by this estimate. The numerical output lists the remaining inputs and sampled values.

Table of computed values

```
Jacobian of H -> U, M=3, relative to H=0 (dimensionless)
 beta=1: finite difference 8.084408e-02, formula 8.084408e-02
 beta=2: finite difference 9.215288e-04, formula 9.215288e-04
 beta=4: finite difference 1.575322e-06, formula 1.575322e-06
Decoupling formula, M=5, N=2: largest error 2.3e-15
M=1, N=2: distance of nearest eigenvalue of S from 1 = 6.9e-17
N=2, 20000 samples; KS*sqrt(n) for T, phase gap, det phase (limit 2.3)
 beta=1 M=2: KS 0.60 0.67 0.79; mean T 0.3325, theory 0.3333
 beta=1 M=4: KS 1.03 1.28 1.21; mean T 0.3313, theory 0.3333
 beta=2 M=2: KS 1.51 1.30 0.79; mean T 0.5047, theory 0.5000
 beta=2 M=4: KS 0.84 1.02 0.66; mean T 0.4992, theory 0.5000
 beta=4 M=2: KS 0.81 0.76 0.94; mean T 0.6679, theory 0.6667
 beta=4 M=3: KS 0.93 1.02 0.97; mean T 0.6646, theory 0.6667
Gaussian control beta=2 M=N=2: KS 3.23 3.58 20.58
Mean S11 at (E-eps)/lambda=0.5, kappa=0.6, M=4: 0.313-0.216j, theory 0.317-0.214j
Mean delay trace in units hbar/lambda (beta=2, N=2)
 M=2: sampled 1.990 +- 0.005, theory 2, Heisenberg 4
 M=4: sampled 5.998 +- 0.031, theory 6, Heisenberg 8
GaAs dot (rough inputs): mass 0.067 m_e, area 3.0e+05 nm^2
 density 3.0e+11 cm^-2, temperature 0.050 K, field for beta=2 30 mT
 level spacing 23.82 ueV; 2e^2/h = 77.48 uS
 lambda = M*spacing/pi: M=2 15.16 ueV, M=30 227.5 ueV
 beta=1: mean G 25.83 uS, rms G 23.10 uS (theory, zero temperature)
  sampled rms G: M=2 23.08 uS, M=30 23.18 uS; KS M=30 0.76
  thermally smeared, M=30: mean 25.31 uS, rms 18.30 uS
 beta=2: mean G 38.74 uS, rms G 22.37 uS (theory, zero temperature)
  sampled rms G: M=2 22.42 uS, M=30 22.07 uS; KS M=30 0.64
  thermally smeared, M=30: mean 38.63 uS, rms 17.57 uS
 rise of mean G when time reversal is broken: 12.91 uS
Neglected effects
 thermal energy 4.31 ueV, level width N*spacing/(2 pi) 7.58 ueV
 contact transparency 0.95: kappa 0.6345, mean G (beta=2) 36.51 +- 0.16 uS
 charging energy e^2/C (isolated disc) 567 ueV, ratio to spacing 23.8
 dwell time 86.8 ps, crossing time 2.31 ps, ratio 0.027
 rough dephasing time 1.0 ns, dwell/dephasing 0.087
 one flux quantum h/e at 13.8 mT, crossover near 2.2 mT (estimate)
 at 30 mT: Zeeman 0.76 ueV, cyclotron radius 3012 nm, dot size 548 nm
 rough spin-orbit length 4000 nm, dot size / length 0.137
```
